# The logarithmic density-of-states singularity at a two-dimensional band saddle: a numerical check

```python
"""
Result under test: a nondegenerate saddle of a two-dimensional band E(k) gives
    g(E) = ln(1/|E - Es|) / (2 pi^2 sqrt|det H|) + continuous part
per area and per spin, on both sides of the saddle energy Es.
H is the Hessian of E(k) at the saddle.  With dimensionless phases in place
of k, the same formula gives states per cell and per spin.
Worked case: graphene pi* band, E = t sqrt(F), three saddles (M points).
C is the total prefactor of the logarithm, Lambda the energy in ln(Lambda/|E-Es|).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, fsolve


def hessian(func, point, step):
    """Second derivatives of func by central differences."""
    point = np.asarray(point, float)
    unit = np.eye(2) * step
    result = np.zeros((2, 2))
    for i in range(2):
        for j in range(2):
            result[i, j] = (func(point + unit[i] + unit[j])
                            - func(point + unit[i] - unit[j])
                            - func(point - unit[i] + unit[j])
                            + func(point - unit[i] - unit[j])) / (4 * step**2)
    return result


def fraction_below(level, centre, amplitude):
    """Zone fraction with centre(y) + amplitude(y) cos(x) < level.
    The x average is exact; the y average is a midpoint sum."""
    ratio = np.clip((level - centre) / amplitude, -1.0, 1.0)
    return 1.0 - np.mean(np.arccos(ratio)) / np.pi


# ---- pure quadratic saddle in a disc, integrated in polar angle ----
curv_up, curv_down = 1.7, 0.6      # E = (curv_up kx^2 - curv_down ky^2)/2


def disc_dos(energy, radius=1.0):
    sign = 1 if energy > 0 else -1
    first, second = (curv_up, curv_down) if sign > 0 else (curv_down, curv_up)
    edge = abs(energy) / radius**2
    angle = np.arcsin(np.sqrt((first - 2 * edge) / (first + second)))

    def integrand(phi):
        return 1 / (first * np.cos(phi)**2 - second * np.sin(phi)**2)
    return 4 * quad(integrand, 0, angle, limit=300)[0] / (4 * np.pi**2)


disc_prefactor = 1 / (2 * np.pi**2 * np.sqrt(curv_up * curv_down))
disc_slopes = []
for side in (1, -1):
    slope = (disc_dos(side * 1e-6) - disc_dos(side * 1e-4)) / np.log(100)
    disc_slopes.append(slope)
    assert abs(slope / disc_prefactor - 1) < 1e-3

# ---- band without inversion symmetry, cubic terms at the upper of its two saddles ----
y = (np.arange(2_000_000) + 0.5) * 2 * np.pi / 2_000_000


def skew_band(k):
    return -2 * np.cos(k[0]) - 1.4 * np.cos(k[1]) + 0.6 * np.sin(k[0] + k[1])


def skew_gradient(k):
    mixed = 0.6 * np.cos(k[0] + k[1])
    return [2 * np.sin(k[0]) + mixed, 1.4 * np.sin(k[1]) + mixed]


skew_point = fsolve(skew_gradient, [np.pi - 0.3, 0.4], xtol=1e-13)
skew_energy = skew_band(skew_point)
skew_det = np.linalg.det(hessian(skew_band, skew_point, 1e-3))
skew_cubic = -0.6 * np.cos(skew_point.sum())     # d3E/dx2dy
assert skew_det < 0 and abs(skew_cubic) > 0.1
skew_prefactor = 1 / (2 * np.pi**2 * np.sqrt(-skew_det))
skew_centre = -1.4 * np.cos(y)
skew_amplitude = np.abs(-2 - 0.6j * np.exp(1j * y))


def skew_mean_dos(side, width):
    """Mean density of states between offsets width and 2 width."""
    far = fraction_below(skew_energy + 2 * side * width, skew_centre, skew_amplitude)
    near = fraction_below(skew_energy + side * width, skew_centre, skew_amplitude)
    return side * (far - near) / width


skew_fine = {side: skew_mean_dos(side, 2e-4) for side in (1, -1)}
skew_slope = {side: (skew_fine[side] - skew_mean_dos(side, 2e-3)) / np.log(10)
              for side in (1, -1)}
for side in (1, -1):
    # the remainder is at most of order offset*log(offset);
    # it changes the slope by about 0.1 percent here
    assert abs(skew_slope[side] / skew_prefactor - 1) < 0.03
skew_jump = abs(skew_fine[1] - skew_fine[-1]) / skew_prefactor
assert skew_jump < 0.05

# ---- degenerate saddle kx^2 - ky^4: power law with exponent -1/4 ----


def quartic_dos(energy):
    scale = energy**0.25
    cuts = [0, scale, 10 * scale, 100 * scale, 1]
    return sum(2 * quad(lambda q: 1 / np.sqrt(energy + q**4), lo, hi)[0]
               for lo, hi in zip(cuts[:-1], cuts[1:]))


quartic_exponent = np.log(quartic_dos(1e-12) / quartic_dos(1e-16)) / np.log(1e4)
assert abs(quartic_exponent + 0.25) < 0.002

# ---- Lorentzian average of ln|energy| ----
shift, half_width = 0.3, 0.1
zero_angle = -np.arctan(shift / half_width)
lorentz_mean = sum(quad(lambda a: np.log(abs(shift + half_width * np.tan(a))),
                        lo, hi, limit=300)[0]
                   for lo, hi in ((-np.pi / 2, zero_angle), (zero_angle, 0),
                                  (0, np.pi / 2))) / np.pi
assert abs(lorentz_mean - np.log(np.hypot(shift, half_width))) < 1e-5

# ---- graphene: saddle from the Bloch matrix ----
hop = 2.7              # eV, rough typical value
lattice = 0.246        # nm, rough typical value
overlap = 0.13         # rough typical value, used only to size its neglect
cell_area = np.sqrt(3) / 2 * lattice**2
a1 = lattice * np.array([np.sqrt(3) / 2, 0.5])
a2 = lattice * np.array([np.sqrt(3) / 2, -0.5])
m_point = np.array([2 * np.pi / (np.sqrt(3) * lattice), 0.0])


def bloch_level(k, band, s):
    f = 1 + np.exp(-1j * (k @ a1)) + np.exp(-1j * (k @ a2))
    ham = np.array([[0, -hop * f], [-hop * np.conj(f), 0]])
    metric = np.array([[1, s * f], [s * np.conj(f), 1]])
    return eigh(ham, metric, eigvals_only=True)[band]


def saddle_data(band, s):
    """Energy, Hessian eigenvalues and prefactor C (both spins, three M points)."""
    curvatures = np.linalg.eigvalsh(
        hessian(lambda k: bloch_level(k, band, s), m_point, 0.02))
    assert curvatures[0] < 0 < curvatures[1]
    root_det = np.sqrt(-curvatures[0] * curvatures[1])
    return (bloch_level(m_point, band, s), curvatures,
            3 * 2 * cell_area / (2 * np.pi**2 * root_det))


saddle, curvatures, C = saddle_data(1, 0.0)
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e18     # eV nm^2
masses = hbar2_over_me / curvatures
assert abs(saddle - hop) < 1e-10
assert abs(C / (3 / (np.pi**2 * hop)) - 1) < 1e-3

# ---- graphene density of states from exact counting ----
g_centre = 3 + 2 * np.cos(y)
g_amplitude = 4 * np.abs(np.cos(y / 2))


def states_to(energy):
    """pi* states per cell, both spins, between the Dirac point and energy."""
    return 2 * fraction_below((energy / hop)**2, g_centre, g_amplitude)


def bin_dos(centre, width):
    return (states_to(centre + width / 2) - states_to(centre - width / 2)) / width


narrow, wide = bin_dos(hop, 0.01), bin_dos(hop, 0.04)
measured_C = (narrow - wide) / np.log(4)
assert abs(measured_C / C - 1) < 0.01
Lambda = 0.005 * np.exp(narrow / C - 1)

bin_width = 0.1
bin_exact = bin_dos(hop, bin_width)
bin_formula = C * (np.log(2 * Lambda / bin_width) + 1)
assert abs(bin_formula / bin_exact - 1) < 0.01

offsets = [-0.3, -0.1, -0.03, 0.03, 0.1, 0.3]
table = [(d, bin_dos(hop + d, 0.005), C * np.log(Lambda / abs(d))) for d in offsets]
for d, exact, formula in table:
    assert abs(formula / exact - 1) < (0.04 if abs(d) <= 0.1 else 0.10)

# ---- regular k meshes, broadening and temperature ----


def mesh_energies(n):
    phase = 2 * np.pi * np.arange(n) / n
    p, q = phase[:, None], phase[None, :]
    F = 3 + 2 * np.cos(p) + 2 * np.cos(q) + 2 * np.cos(p - q)
    return hop * np.sqrt(np.maximum(F, 0))


mesh_dos, on_contour = {}, {}
for n in (60, 240, 2400):
    energies = mesh_energies(n)
    mesh_dos[n] = 2 * np.mean(np.abs(energies - hop) < bin_width / 2) / bin_width
    on_contour[n] = 2 * np.mean(np.abs(energies - hop) < 1e-9) / bin_width
assert mesh_dos[60] / bin_exact > 1.2
assert on_contour[60] > 0.5 * mesh_dos[60]
assert abs(mesh_dos[2400] / bin_exact - 1) < 0.05

gamma = 0.1                                  # eV, rough lifetime half-width
lorentz_mesh = 2 * np.mean(gamma / np.pi / ((energies - hop)**2 + gamma**2)
                           + gamma / np.pi / ((energies + hop)**2 + gamma**2))
lorentz_formula = C * np.log(Lambda / gamma)
assert abs(lorentz_formula / lorentz_mesh - 1) < 0.03

temperature = 300.0
kT = const.k * temperature / const.e
thermal_mesh = 2 * np.mean(1 / (4 * kT * np.cosh((energies - hop) / (2 * kT))**2))
thermal_constant = quad(lambda x: np.log(x) / (2 * np.cosh(x / 2)**2), 0, 1)[0] \
    + quad(lambda x: np.log(x) / (2 * np.cosh(x / 2)**2), 1, 80)[0]
thermal_formula = C * (np.log(Lambda / kT) - thermal_constant)
assert abs(thermal_formula / thermal_mesh - 1) < 0.02

# ---- neglected overlap, and reach of a gate ----
upper_energy, _, upper_C = saddle_data(1, overlap)
lower_energy, _, lower_C = saddle_data(0, overlap)

filling = states_to(hop)
assert abs(filling - 0.5) < 1e-5
needed_density = filling / cell_area * 1e14            # cm^-2
permittivity, breakdown = 3.9, 10.0                    # SiO2; MV/cm, rough
gate_density = permittivity * const.epsilon_0 * breakdown * 1e8 / const.e * 1e-4
gate_level = brentq(lambda e: states_to(e) / cell_area * 1e14 - gate_density,
                    0.05, 2.0, xtol=1e-5)
assert gate_level < hop

print(f"disc: predicted prefactor          {disc_prefactor:.5f}")
print(f"disc: slope above, below           {disc_slopes[0]:.5f}, {disc_slopes[1]:.5f}")
print(f"skew band: upper saddle energy     {skew_energy:.4f} (model units)")
print(f"skew band: det H, d3E/dx2dy        {skew_det:.4f}, {skew_cubic:.4f}")
print(f"skew band: predicted prefactor     {skew_prefactor:.5f}")
print(f"skew band: slope above, below      {skew_slope[1]:.5f}, {skew_slope[-1]:.5f}")
print(f"skew band: above-below gap / prefactor {skew_jump:.4f}")
print(f"degenerate saddle: exponent        {quartic_exponent:.4f}")
print(f"Lorentzian mean of ln|e|           {lorentz_mean:.5f}")
print(f"ln sqrt(e^2+G^2), e=0.3, G=0.1     {np.log(np.hypot(shift, half_width)):.5f}")
print(f"graphene hopping t                 {hop:.2f} eV")
print(f"lattice constant, cell area        {lattice:.3f} nm, {cell_area:.5f} nm^2")
print(f"saddle energy above Dirac point    {saddle:.3f} eV")
print(f"curvatures at M                    {curvatures[0]:.4f}, {curvatures[1]:.4f} eV nm^2")
print(f"masses at M                        {masses[0]:.3f}, {masses[1]:.3f} m_e")
print(f"prefactor C from masses            {C:.4f} states/(eV cell)")
print(f"prefactor C from counting          {measured_C:.4f} states/(eV cell)")
print(f"prefactor C per area               {C / cell_area * 1e14:.3e} /(eV cm^2)")
print(f"Lambda, Lambda/t                   {Lambda:.3f} eV, {Lambda / hop:.3f}")
print("offset (eV), counted DOS, log formula (states/(eV cell)):")
for d, exact, formula in table:
    print(f"  {d:+.2f}   {exact:.4f}   {formula:.4f}")
print(f"bin width                          {bin_width:.2f} eV")
print(f"central bin: counted, formula      {bin_exact:.4f}, {bin_formula:.4f} states/(eV cell)")
for n in mesh_dos:
    print(f"mesh {n}x{n}: bin DOS, part on E=t  {mesh_dos[n]:.4f}, {on_contour[n]:.4f} states/(eV cell)")
print(f"lifetime half-width                {gamma:.2f} eV")
print(f"broadened peak: mesh, formula      {lorentz_mesh:.4f}, {lorentz_formula:.4f} states/(eV cell)")
print(f"temperature, kT                    {temperature:.0f} K, {kT:.5f} eV")
print(f"thermal constant c                 {thermal_constant:.4f}")
print(f"thermal peak: mesh, formula        {thermal_mesh:.4f}, {thermal_formula:.4f} states/(eV cell)")
print(f"orbital overlap                    {overlap:.2f}")
print(f"with overlap: pi* saddle, C        {upper_energy:.3f} eV, {upper_C:.4f} states/(eV cell)")
print(f"with overlap: pi saddle, C         {lower_energy:.3f} eV, {lower_C:.4f} states/(eV cell)")
print(f"pi* filling up to the saddle       {filling:.4f} electrons/cell")
print(f"density needed to reach saddle     {needed_density:.3e} cm^-2")
print(f"SiO2 permittivity, breakdown field {permittivity:.1f}, {breakdown:.0f} MV/cm")
print(f"largest gate-induced density       {gate_density:.3e} cm^-2")
print(f"needed / available density         {needed_density / gate_density:.1f}")
print(f"Fermi level at that gate density   {gate_level:.3f} eV")
print("all tests passed")
```

Printed output:

```
disc: predicted prefactor          0.05016
disc: slope above, below           0.05016, 0.05016
skew band: upper saddle energy     0.5603 (model units)
skew band: det H, d3E/dx2dy        -2.4731, 0.5944
skew band: predicted prefactor     0.03221
skew band: slope above, below      0.03225, 0.03218
skew band: above-below gap / prefactor 0.0005
degenerate saddle: exponent        -0.2501
Lorentzian mean of ln|e|           -1.15129
ln sqrt(e^2+G^2), e=0.3, G=0.1     -1.15129
graphene hopping t                 2.70 eV
lattice constant, cell area        0.246 nm, 0.05241 nm^2
saddle energy above Dirac point    2.700 eV
curvatures at M                    -0.0817, 0.2451 eV nm^2
masses at M                        -0.933, 0.311 m_e
prefactor C from masses            0.1126 states/(eV cell)
prefactor C from counting          0.1126 states/(eV cell)
prefactor C per area               2.148e+14 /(eV cm^2)
Lambda, Lambda/t                   10.798 eV, 3.999
offset (eV), counted DOS, log formula (states/(eV cell)):
  -0.30   0.3772   0.4034
  -0.10   0.5162   0.5271
  -0.03   0.6588   0.6626
  +0.03   0.6668   0.6626
  +0.10   0.5378   0.5271
  +0.30   0.4284   0.4034
bin width                          0.10 eV
central bin: counted, formula      0.7177, 0.7177 states/(eV cell)
mesh 60x60: bin DOS, part on E=t  1.0500, 0.9833 states/(eV cell)
mesh 240x240: bin DOS, part on E=t  0.6656, 0.2490 states/(eV cell)
mesh 2400x2400: bin DOS, part on E=t  0.7204, 0.0250 states/(eV cell)
lifetime half-width                0.10 eV
broadened peak: mesh, formula      0.5283, 0.5271 states/(eV cell)
temperature, kT                    300 K, 0.02585 eV
thermal constant c                 -0.1256
thermal peak: mesh, formula        0.6935, 0.6935 states/(eV cell)
orbital overlap                    0.13
with overlap: pi* saddle, C        3.103 eV, 0.0852 states/(eV cell)
with overlap: pi saddle, C         -2.389 eV, 0.1438 states/(eV cell)
pi* filling up to the saddle       0.5000 electrons/cell
density needed to reach saddle     9.540e+14 cm^-2
SiO2 permittivity, breakdown field 3.9, 10 MV/cm
largest gate-induced density       2.155e+13 cm^-2
needed / available density         44.3
Fermi level at that gate density   0.472 eV
all tests passed
```
